# The Hubbard Parameter of SCC-DFTB Is Not a Hubbard Correction

Suppose that a parameter file for self-consistent-charge density-functional tight binding (SCC-DFTB) lists a Hubbard parameter $U$ of 0.42 hartree for hydrogen, and that this is read as a built-in DFT+U correction. One would then trust the method for an electron shared between distant atoms. For H$_2^+$ at 14 bohr, the model worked out below puts the molecule 0.087 hartree, or 2.4 eV, below a separated hydrogen atom and proton. The true interaction energy at that distance is almost zero. The error comes from the very term that contains $U$.

## The counter-example: one electron on two hydrogen atoms

**The charge term.** Let $n_A$ be the number of electrons on atom $A$ and $\Delta n_A=n_A-1$ its deviation from the neutral hydrogen atom. For two hydrogen atoms at distance $R$, the charge-dependent energy of SCC-DFTB is

$$
E_2=\frac U2\left(\Delta n_A^2+\Delta n_B^2\right)+\gamma(R)\,\Delta n_A\Delta n_B .
$$

The function $\gamma$ is the Coulomb repulsion of two normalized densities $\tau^3e^{-\tau r}/(8\pi)$, centred on the two atoms. The Fourier transform of such a density is

$$
\frac{\tau^3}{8\pi}\,\frac{4\pi}{k}\int_0^\infty r e^{-\tau r}\sin(kr)\,dr
=\frac{\tau^4}{(\tau^2+k^2)^2}.
$$

Multiplying the two transforms by the Coulomb factor $4\pi e^2/k^2$ and integrating over angles gives

$$
\gamma(R)=\frac{2e^2}{\pi}\int_0^\infty
\frac{\tau^8}{(\tau^2+k^2)^4}\,\frac{\sin kR}{kR}\,dk .
$$

At $R=0$ the last fraction is 1. The substitution $k=\tau\tan\theta$ turns the integral into $\tau\int_0^{\pi/2}\cos^6\theta\,d\theta=5\pi\tau/32$, so $\gamma(0)=5e^2\tau/16$. The method requires $\gamma(0)=U$, which fixes $\tau=16U/(5e^2)$. Two properties follow. Since $\sin(kR)/(kR)<1$ for $kR>0$ and the other factor is positive, $\gamma(R)<U$ at every finite distance. At large $R$ the densities act as point charges, and $\gamma\to e^2/R$.

**One electron.** In H$_2^+$ we have $n_A+n_B=1$, hence $\Delta n_A=-n_B$ and $\Delta n_B=-n_A$. Therefore

$$
E_2=\frac U2(n_A^2+n_B^2)+\gamma n_An_B .
$$

Squaring $n_A+n_B=1$ gives $n_A^2+n_B^2=1-2n_An_B$, so that

$$
E_2=\frac U2-(U-\gamma)\,n_An_B. \tag{1}
$$

Because $U>\gamma$, this energy is lowest when the electron is shared equally. The positive sign of $U$ does penalize departures from neutrality, but the ion must carry one positive charge somewhere. Placing it all on one atom costs $U/2$; placing half on each costs $2\times(U/2)(1/2)^2=U/4$, apart from the interatomic term. A convex penalty favours spreading.

The Hubbard interaction $Un_\uparrow n_\downarrow$ behaves differently. It acts between electrons of opposite spin on one site, and for a single electron it vanishes. The $U/2$ and the dependence on $n_An_B$ in Eq. (1) thus have no counterpart in the Hubbard model.

**The complete energy.** Let $\varepsilon$ be the 1s orbital energy of the neutral atom, $S$ the overlap of the two atomic orbitals and $H_{AB}$ their Hamiltonian matrix element. With $\varepsilon$ on both diagonal positions, the symmetric combination has the energy $(\varepsilon+H_{AB})/(1+S)$. Its shift from the atomic level is

$$
b=\frac{\varepsilon+H_{AB}}{1+S}-\varepsilon
=\frac{H_{AB}-\varepsilon S}{1+S}.
$$

A pairwise energy $E_{\rm rep}(R)$ completes the method. The separated reference, H + H$^+$, has the energy $\varepsilon+U/2$, since the proton has $\Delta n=-1$. Subtracting it, and using $n_An_B=1/4$ in Eq. (1), gives

$$
\Delta E_{\rm DFTB}=b+E_{\rm rep}-\frac{U-\gamma}{4}. \tag{2}
$$

When the orbitals no longer overlap, $b$ and $E_{\rm rep}$ vanish and

$$
\Delta E_{\rm DFTB}\to-\frac U4+\frac{e^2}{4R}. \tag{3}
$$

The correct limit is zero. An electron on $A$ attracts proton $B$ with energy $-e^2/R$, which cancels the proton–proton repulsion $+e^2/R$. The same holds on $B$, and a superposition of the two degenerate states has the same energy at this order. Equation (3) contains two errors: a constant that is too low, and a spurious repulsion between two half-charged atoms.

**Numbers.** The parent functional is PBE. The neutral atom is treated without spin polarization, half an electron in each spin channel, as in standard DFTB. Its Kohn–Sham equations were solved self-consistently in a basis of eleven s-type Gaussians, with fractional occupation where needed. The orbital energy at $n=1$ is $\varepsilon=-0.2386$ hartree. Its central difference between $n=0.95$ and $n=1.05$ gives

$$
U=\frac{d\varepsilon}{dn}\bigg|_{n=1}=0.4195\ \text{hartree}=11.42\ \text{eV}.
$$

The last digit is uncertain: a ten times smaller step in a Slater basis gives 0.4196 hartree. The free-atom 1s orbital serves as the DFTB basis function, and $H_{AB}$ is evaluated in the PBE potential of the superposed neutral atoms. Production parameter sets usually use confined orbitals instead. This matters near the bond length: with a confining potential $(r/3\ \text{bohr})^2$ hartree applied to orbital and density, the DFTB energy at 2 bohr moves from $-0.138$ to $-0.145$ hartree. The long-range limit, Eq. (3), does not involve the orbitals. For $E_{\rm rep}$ we use neutral H$_2$, in which $\Delta n_A=\Delta n_B=0$ and two electrons occupy the bonding orbital:

$$
E_{\rm rep}=\left[E_{\rm PBE}({\rm H}_2)-2E_{\rm PBE}({\rm H})\right]-2b .
$$

Both PBE energies are spin-unpolarized, and nothing is fitted to H$_2^+$. The molecular calculations add three p shells per atom to the Gaussian basis.

At $R=14$ bohr, $b$ and $E_{\rm rep}$ together contribute only $-0.00003$ hartree, while $\gamma=0.0714$ hartree. Equation (2) gives

$$
\Delta E_{\rm DFTB}\approx-0.00003-\frac{0.4195-0.0714}{4}
\approx-0.087\ \text{hartree}.
$$

At $R=2$ bohr, with $b=-0.0961$, $E_{\rm rep}=-0.0226$ and $\gamma=0.3431$ hartree, the same formula gives

$$
-0.0961-0.0226-\frac{0.4195-0.3431}{4}=-0.138\ \text{hartree}.
$$

The so-called repulsive energy is negative here: without it, this minimal-basis model binds H$_2$ less strongly than PBE does.

The table compares the results with spin-unpolarized PBE for H$_2^+$ itself and with the one-electron Schrödinger equation in the same Gaussian basis. The latter has no self-interaction, though it retains a basis-set error: a much larger basis lowers it from −0.1024 to −0.1026 hartree at 2 bohr and from −0.0023 to −0.0026 hartree at 8 bohr, so the converged values round to −0.103 and −0.003. All entries are in hartree, relative to H + H$^+$ in the respective method.

| $R$ (bohr) | DFTB | PBE | one-electron |
|---:|---:|---:|---:|
| 2 | −0.138 | −0.104 | −0.102 |
| 4 | −0.085 | −0.084 | −0.046 |
| 8 | −0.076 | −0.079 | −0.002 |
| 14 | −0.087 | −0.091 | 0.000 |

DFTB follows its parent, not the one-electron result, once the bond is stretched. Both approximate curves are higher at 8 bohr than at 4 or 14 bohr, so each has a barrier that the true problem lacks. Equation (3) supplies its outer side: the energy $e^2/(4R)$ falls as the fragments move apart.

The close agreement of PBE with the one-electron value at 2 bohr concerns energy differences. The unpolarized PBE atom lies at $-0.459$ hartree instead of $-0.5$, so the molecular total energy is $-0.459-0.104=-0.563$ hartree, against about $-0.602$ for the one-electron problem. Errors in atom and molecule largely cancel at this distance.

## Why the self-consistent solution shares the electron

Equation (1) would matter less if the self-consistent state were localized. To find the minimum, use orthogonalized orbitals. The two levels $(\varepsilon\pm H_{AB})/(1\pm S)$ are then reproduced by equal diagonal elements and an off-diagonal element equal to half their difference:

$$
t=\frac12\left[\frac{\varepsilon+H_{AB}}{1+S}-\frac{\varepsilon-H_{AB}}{1-S}\right]
=\frac{H_{AB}-\varepsilon S}{1-S^2}.
$$

For real amplitudes of equal sign, $\sqrt{n_A}$ and $\sqrt{n_B}$, the hopping energy is $-2|t|s$ with $s=\sqrt{n_An_B}$, since $t<0$ here. The part of the energy that depends on the distribution is

$$
-2|t|s-(U-\gamma)s^2,\qquad 0\le s\le\tfrac12 .
$$

Both terms decrease with $s$, so the minimum is at $s=1/2$, or $n_A=n_B=1/2$. An iteration at 8 bohr started from $n_A=0.99$ indeed ends at 0.50000.

Reversing the sign of the charge term shows what a concave energy would do. Then $-2|t|s+(U-\gamma)s^2$ is stationary at $s=|t|/(U-\gamma)$, which is a minimum if it lies below $1/2$. At 8 bohr, $H_{AB}=-0.00770$ hartree, $S=0.0230$ and $\gamma=0.1249$ hartree, so

$$
|t|\approx0.0022\ \text{hartree},\qquad
s\approx\frac{0.0022}{0.2947}\approx0.0075 .
$$

With $n_An_B=s^2\approx6\times10^{-5}$, almost the whole electron sits on one atom. The iteration with reversed sign gives $n_A=0.99994$. This is a population of orthogonalized orbitals; with the Mulliken charges that SCC-DFTB normally uses, the minimum lies at $n_A=1.00008$, and it stays at $1/2$ for the true sign. At this distance, where $|t|$ is much smaller than $U-\gamma$, the sign of the curvature decides between sharing and localization. Close to the bond length, where $|t|>(U-\gamma)/2$, the electron is shared with either sign.

## The general statement

Consider one electron shared by two equal, distant atoms, and a semilocal parent functional whose atomic energy is $E(n)$.

1. The on-site SCC-DFTB term has second derivative $+U$, where $U=E''(1)$ is the parent's curvature at the neutral atom.
2. The parent's delocalization error is minus one quarter of a weighted mean of $E''(n)$ over $0<n<1$. DFTB replaces that mean by $U$.
3. A DFT+U term has second derivative $-U$ with respect to the occupation of each site in a given spin channel, and the single electron occupies one such channel. With the same $U$, it cancels the on-site curvature; an intersite term is needed to cancel the $e^2/(4R)$ tail.

**Proof of the first part.** For one occupied spatial orbital $\phi$, the parent energy is stationary under normalized changes of $\phi$. When $n$ changes, the response of $\phi$ therefore contributes nothing to the first derivative. The explicit change of the density $n|\phi|^2$, and of the kinetic energy $n\langle\phi|\hat T|\phi\rangle$, gives

$$
\frac{dE}{dn}=\langle\phi|\hat T+v_{\rm eff}|\phi\rangle=\varepsilon(n).
$$

This is Janak's theorem for the present case. Expansion about the neutral atom gives

$$
E(n)\approx E(1)+\varepsilon(1)(n-1)+\frac U2(n-1)^2,
\qquad U=\frac{d\varepsilon}{dn}\bigg|_{1}=E''(1).
$$

The linear term belongs to the tight-binding band energy, and the quadratic term is the on-site part of $E_2$. Orbital relaxation is included in $U$, because $\varepsilon(n)$ is taken from self-consistent solutions. The number thus describes how the parent functional responds to charge; it does not correct that response.

**Proof of the second part.** Two distant atoms with half an electron each have the parent energy $2E(1/2)+e^2/(4R)$, if overlap and mutual polarization are neglected. A semilocal exchange-correlation energy adds no further interaction between separated densities. Relative to H + H$^+$, the constant part is

$$
\delta=2E(\tfrac12)-E(1)-E(0)
=\int_0^{1/2}\varepsilon\,dn-\int_{1/2}^1\varepsilon\,dn .
$$

Integrate each piece by parts, choosing $n$ as the antiderivative of 1 in the first and $-(1-n)$ in the second:

$$
\int_0^{1/2}\varepsilon\,dn
=\tfrac12\varepsilon(\tfrac12)-\int_0^{1/2}nE''(n)\,dn,
$$

$$
\int_{1/2}^{1}\varepsilon\,dn
=\tfrac12\varepsilon(\tfrac12)+\int_{1/2}^{1}(1-n)E''(n)\,dn .
$$

The boundary terms cancel in the difference, leaving

$$
\delta=-\int_0^1\min(n,1-n)\,E''(n)\,dn. \tag{4}
$$

The weight is a triangle of base 1 and height $1/2$, with area $1/4$. If $E''$ were constant and equal to $U$, the result would be $\delta=-U/4$, the constant in Eq. (3).

For the unpolarized PBE atom, $E(1)=-0.4589$, $E(1/2)=-0.2839$ and $E(0)=0$ hartree. Hence

$$
\delta=2(-0.2839)+0.4589\approx-0.109\ \text{hartree},
\qquad -\frac U4=-0.105\ \text{hartree}.
$$

DFTB recovers 96% of its parent's asymptotic error. The weighted mean curvature, $-4\delta=0.436$ hartree, is slightly above $U=0.420$ hartree. At $n=1/2$, where the weight is largest, the curvature is about 0.47 hartree.

Spin polarization does not remove the effect. With the whole electron in one spin channel, the same calculation gives a curvature of 0.438 hartree at $n=1$ and $\delta=-0.106$ hartree. The quadratic estimate, $-0.110$ hartree, is now 3% too large in magnitude. Spin-polarized PBE for H$_2^+$ at 14 bohr still lies 0.089 hartree below H + H$^+$.

**Proof of the third part.** For one orbital per atom, the rotationally invariant on-site correction is

$$
E_U=\frac U2\sum_{A,\sigma}n_{A\sigma}(1-n_{A\sigma}).
$$

The second derivative of each summand, including its prefactor, is $-U$. Our electron occupies one spin channel, and $1-n_A=n_B$, so

$$
E_U=\frac U2(n_An_B+n_Bn_A)=Un_An_B .
$$

Added to Eq. (1), this leaves $U/2+\gamma n_An_B$. The on-site preference for sharing is gone, but two half charges still repel. The single spin channel is essential: with spin-unpolarized occupations, $E_U$ is $3U/8$ for the shared state (four occupations of $1/4$) and $U/4$ for the atom (two of $1/2$), a difference of only $U/8$ instead of $U/4$. The intersite term of DFT+U+V is

$$
E_V=-\frac V2\sum_{A\ne B}|n_{AB}|^2=-V|n_{AB}|^2 ,
$$

where the sum counts the pair twice. In orthogonal orbitals, a single electron with amplitudes $c_A,c_B$ has $n_{AB}=c_Ac_B^*$, hence $|n_{AB}|^2=n_An_B$. With $V=\gamma$,

$$
E_2+E_U+E_V=\frac U2-(U-\gamma)n_An_B+Un_An_B-\gamma n_An_B=\frac U2 .
$$

The sum no longer depends on where the electron is, as required for a single electron, provided all three terms use the same orthogonalized populations. With Mulliken charges in $E_2$ alone, a dependence of up to 0.008 hartree remains at 2 bohr and $4\times10^{-5}$ hartree at 8 bohr; it vanishes for the symmetric state. This completes the proof.

In the hydrogen model, the corrections add $U/4$ and $-\gamma/4$ to Eq. (2). They give, in hartree:

| $R$ (bohr) | DFTB+U | DFTB+U+V | one-electron |
|---:|---:|---:|---:|
| 2 | −0.033 | −0.119 | −0.102 |
| 4 | 0.020 | −0.039 | −0.046 |
| 8 | 0.029 | −0.002 | −0.002 |
| 14 | 0.018 | 0.000 | 0.000 |

With $U$ alone, the value at 14 bohr is the uncancelled $e^2/(4R)=1/56=0.018$ hartree. With both terms, the long-range error disappears. At 2 and 4 bohr, differences of 0.016 and 0.007 hartree from the one-electron result remain. Cancelling the charge term cannot repair the minimal basis or an $E_{\rm rep}$ taken from another molecule.

## Neutral H$_2$, and an electron spread over many atoms

Neutral H$_2$ separates the two meanings of $U$ in another way. Symmetry gives $\Delta n_A=\Delta n_B=0$, so $E_2=0$ whatever the value of $U$. In the spin-restricted state each atom has half an electron of each spin. The DFT+U term then contains four equal contributions:

$$
E_U=\frac U2\times4\times\frac12\left(1-\frac12\right)=\frac U2 .
$$

DFTB's term responds to net atomic charge, whereas the Hubbard correction responds to fractional orbital occupation even in a neutral atom.

The quadratic expansion has a limited range. Let one electron be shared equally by $N$ hydrogen nuclei at infinite mutual distance. The on-site term is then $(U/2)N(1-1/N)^2$. With the electron on one atom, the other $N-1$ atoms cost $(U/2)(N-1)$. The difference is

$$
\frac U2(N-1)\left[\frac{N-1}{N}-1\right]
=-\frac U2\left(1-\frac1N\right).
$$

It is $-U/4$ for $N=2$ and tends to $-U/2=-0.210$ hartree for large $N$.

The parent does not follow it there. As $n\to0$, the electron's interaction with itself becomes negligible and $E(n)/n$ tends to the hydrogen energy, $-1/2$ hartree. The shared state therefore approaches $N E(1/N)\to-0.5$ hartree, only $0.5-0.459=0.041$ hartree below the unpolarized PBE atom. In this limit DFTB exaggerates the parent's error about fivefold. The limit is reached very slowly, however: exchange adds to $E(n)/n$ a term proportional to $-n^{1/3}$, which shrinks only tenfold when $N$ grows a thousandfold. For a handful of atoms the two errors are still similar.

The curvature explains why. For a fixed orbital shape, the Hartree energy scales as $n^2$, while PBE exchange at small $n$ scales as $-n^{4/3}$, because its gradient enhancement factor is bounded and saturates. The second derivative of $-n^{4/3}$ is $-\tfrac49n^{-2/3}$, which outweighs the constant Hartree curvature as $n\to0$. The parent is convex at the neutral atom, where $U$ is defined, but not at very small occupation. Equation (4) still holds, since $n\,n^{-2/3}$ is integrable; what fails is the replacement of $E''(n)$ by $U$. For H$_2^+$, with half an electron per atom, that replacement costs only a few per cent of $\delta$.
